# Sampling Phonon Directions at an Isothermal Black Wall: test program

```python
"""
Emission of phonons by an isothermal black wall.
Result under test: with isotropic group speed, emitted phonons have direction
cosine mu with density 2*mu, so mu = sqrt(R), R uniform on (0,1).
Equal-weight emission with mu = R at the same total power is wrong: it heats or
cools a film between equally hot walls, and in thick films it lowers the
transmitted heat by the factor sqrt(3)/2.
Symbols: depth = film thickness / mean free path; theta = local temperature
rise / wall temperature rise; transmission = net heat flux / (C v dT / 4).
Laws: "root" means mu = sqrt(R), "uniform" means mu = R.
"""
import numpy as np
from scipy.special import expn
from scipy.integrate import quad
from scipy.constants import h as planck, k as boltzmann

rng = np.random.default_rng(12345)


def film(bands, thickness, law, cells=600):
    """Galerkin solution of the film equation, one hot wall at x = 0.
    bands: list of (share of C*v, mean free path)."""
    edges = thickness * (1 - np.cos(np.pi * np.arange(cells + 1) / cells)) / 2
    matrix = np.zeros((cells, cells))
    source = np.zeros(cells)
    leave = np.zeros(cells)
    direct = 0.0
    for share, mfp in bands:
        u = edges / mfp
        gap = np.abs(u[:, None] - u[None, :])
        second_integral = expn(3, gap) + gap
        kernel = -np.diff(np.diff(second_integral, axis=0), axis=1)
        matrix += share * (np.diag(np.diff(u)) - kernel / 2)
        if law == "root":
            source += -share * np.diff(expn(3, u)) / 2
            direct += share * 2 * expn(3, u[-1])
        else:
            source += -share * np.diff(expn(2, u)) / 4
            direct += share * expn(2, u[-1])
        leave += share * 2 * np.diff(expn(3, u[-1] - u))
    theta = np.linalg.solve(matrix, source)
    return edges, theta, direct + leave @ theta


def cold_edge_theta(edges, theta, mfp):
    """Temperature rise of the film exactly at the cold wall (gray film)."""
    u = edges / mfp
    return (expn(2, u[-1]) + np.diff(expn(2, u[-1] - u)) @ theta) / 2


def track(start_cosines, depth):
    """Follow phonons through the film; lengths in mean free paths."""
    mu = start_cosines.copy()
    x = np.zeros(mu.size)
    path = np.zeros(mu.size)
    crossed = np.zeros(mu.size)
    alive = np.arange(mu.size)
    while alive.size:
        step = -np.log(1 - rng.random(alive.size))
        old, m = x[alive], mu[alive]
        new = old + m * step
        out = (new < 0) | (new > depth)
        flown = step.copy()
        wall = np.where(new > depth, depth, 0.0)
        flown[out] = (wall[out] - old[out]) / m[out]
        path[alive] += flown
        crossed[alive[new > depth]] = 1.0
        x[alive] = new
        alive = alive[~out]
        mu[alive] = 2 * rng.random(alive.size) - 1
    return crossed, path


def mean_and_error(values):
    return values.mean(), values.std() / np.sqrt(values.size)


def elastic_wall(c11, c12, c44, density, points):
    """Flux-weighted mean cosine of group velocity at a (001) wall and mean
    sound speed, for long-wave acoustic modes of a cubic crystal."""
    d = np.eye(3)
    stiff = (c12 * np.einsum("ij,kl->ijkl", d, d)
             + c44 * (np.einsum("ik,jl->ijkl", d, d)
                      + np.einsum("il,jk->ijkl", d, d)))
    for i in range(3):
        stiff[i, i, i, i] += c11 - c12 - 2 * c44
    node, weight = np.polynomial.legendre.leggauss(points)
    node, weight = (node + 1) / 2, weight / 2
    cosine, azimuth = np.meshgrid(node, node * np.pi / 2, indexing="ij")
    area = np.outer(weight, weight).ravel()
    cosine, azimuth = cosine.ravel(), azimuth.ravel()
    sine = np.sqrt(1 - cosine**2)
    q = np.stack([sine * np.cos(azimuth), sine * np.sin(azimuth), cosine], 1)
    christoffel = np.einsum("ijkl,nj,nl->nik", stiff, q, q) / density
    squares, modes = np.linalg.eigh(christoffel)
    phase = np.sqrt(squares)
    part = np.einsum("imkl,nl->nimk", stiff, q)
    group = np.einsum("nia,nimk,nka->nam", modes, part, modes)
    group = group / (density * phase[:, :, None])
    speed = np.linalg.norm(group, axis=2)
    normal = np.abs(group[:, :, 2])
    states = area[:, None] / phase**3
    mean_mu = (states * normal**2 / speed).sum() / (states * normal).sum()
    sound = (states.sum() / (3 * area.sum())) ** (-1 / 3)
    return mean_mu, sound


# ---- directions of phonons that cross a plane in an isotropic gas ----
count = 2_000_000
vectors = rng.normal(size=(count, 3))
gas_mu = vectors[:, 2] / np.linalg.norm(vectors, axis=1)
distance = rng.random(count)          # in units of speed * time interval
crossing = np.sort(gas_mu[gas_mu > distance])
cross_fraction = crossing.size / count
ranks = (np.arange(crossing.size) + 0.5) / crossing.size
gap_root = np.max(np.abs(crossing**2 - ranks))
gap_uniform = np.max(np.abs(crossing - ranks))
assert abs(cross_fraction - 0.25) < 5 * np.sqrt(0.1875 / count)
assert gap_root < 2 / np.sqrt(crossing.size)
assert gap_uniform > 0.2
print("Crossing fraction of gas (flux / (n v)):", f"{cross_fraction:.4f}")
print("Mean cosine of crossing phonons:", f"{crossing.mean():.4f}")
print("Share of crossings beyond 60 degrees:", f"{np.mean(crossing < 0.5):.4f}")
print("Largest gap to cumulative law mu^2:", f"{gap_root:.5f}")
print("Largest gap to cumulative law mu:", f"{gap_uniform:.4f}")

# ---- worked example: rough gray model of a silicon film ----
heat_capacity = 0.9e6     # J/(m3 K), effective; full silicon value: about 1.65e6
speed = 1900.0            # m/s
mfp = 250.0               # nm
thickness = 100.0         # nm
delta_t = 1.0             # K
temperature = 300.0       # K
depth = thickness / mfp
gray = [(1.0, mfp)]
bulk_k = heat_capacity * speed * mfp * 1e-9 / 3
emitted = heat_capacity * speed * delta_t / 4
print("Effective heat capacity:", f"{heat_capacity / 1e6:.2f} MJ/(m3 K)")
print("Group speed:", f"{speed:.0f} m/s")
print("Mean free path:", f"{mfp:.0f} nm")
print("Film thickness:", f"{thickness:.0f} nm; optical thickness {depth:.2f}")
print("Wall temperature difference:", f"{delta_t:.1f} K at {temperature:.0f} K")
print("Bulk conductivity:", f"{bulk_k:.1f} W/(m K)")
print("Emitted flux C v dT/4:", f"{emitted / 1e6:.1f} MW/m2")

edges, theta_root, t_root = film(gray, thickness, "root")
_, theta_uniform, t_uniform = film(gray, thickness, "uniform")
slip = cold_edge_theta(edges, theta_root, mfp)
widths = np.diff(edges)
both_root = theta_root + theta_root[::-1]
both_uniform = theta_uniform + theta_uniform[::-1]
mean_uniform = both_uniform @ widths / thickness
assert np.max(np.abs(both_root - 1)) < 1e-6
for name, value in (("root", t_root), ("uniform", t_uniform)):
    print(f"Transmission, {name} law:", f"{value:.4f}")
    print(f"  heat flux, {name} law:", f"{value * emitted / 1e6:.1f} MW/m2")
    k_eff = value * emitted * thickness * 1e-9 / delta_t
    print(f"  effective conductivity, {name} law:", f"{k_eff:.2f} W/(m K)")
print("Flux error of uniform law:", f"{100 * (t_uniform / t_root - 1):.2f} %")
print("Film rise at cold wall, root law:", f"{slip * delta_t:.4f} K")

# ---- tracking of single phonons, independent of the film equation ----
number = 1_000_000
root_start = np.sqrt(1 - rng.random(number))
uniform_start = 1 - rng.random(number)
root_crossed, root_path = track(root_start, depth)
uniform_crossed, uniform_path = track(uniform_start, depth)
predicted_mean = (1 - 2 * slip) / (2 * slip * depth)
checks = [
    ("transmission, root law", root_crossed, t_root),
    ("transmission, uniform law", uniform_crossed, 2 * slip),
    ("transmission, uniform with weight 2 mu",
     2 * uniform_start * uniform_crossed, t_root),
    ("mean rise, both walls +1 K, root", root_path / (2 * depth), 1.0),
    ("mean rise, both walls +1 K, uniform",
     uniform_path / (2 * depth), predicted_mean),
]
for name, values, expected in checks:
    mean, error = mean_and_error(values)
    assert abs(mean - expected) < 5 * error, name
    print(f"Tracked {name}:", f"{mean:.4f} +- {error:.4f};",
          f"theory {expected:.4f}")
assert abs(mean_uniform - predicted_mean) < 2e-3

# ---- temperature profile between equally hot walls, uniform law ----
centres = (edges[1:] + edges[:-1]) / 2


def rise_at(position):
    return np.interp(np.log(position), np.log(centres), both_uniform)


log_drop = rise_at(1e-4 * mfp) - rise_at(1e-3 * mfp)
assert abs(log_drop - np.log(10) / 4) < 0.03
print("Uniform law, both walls +1 K: rise at 1 nm:", f"{rise_at(1.0):.3f} K")
print("  rise at mid-film:", f"{rise_at(thickness / 2):.3f} K")
print("  rise lost from 1e-4 to 1e-3 mfp:", f"{log_drop:.3f} K;",
      f"(ln 10)/4 = {np.log(10) / 4:.3f}")

# ---- thickness dependence and the thick-film constants ----
print("Thickness nm | transmission root | uniform | error %")
for size in (10.0, 30.0, 100.0, 300.0, 1000.0, 3000.0):
    grid, thick_root, tr = film(gray, size, "root")
    _, thick_uniform, tu = film(gray, size, "uniform")
    print(f"  {size:6.0f} | {tr:.4f} | {tu:.4f} | {100 * (tu / tr - 1):.2f}")
middle = thick_root.size // 2
mid_points = (grid[1:] + grid[:-1]) / 2 / mfp
low, high = middle - 20, middle + 19
slope = ((thick_root[low] - thick_root[high])
         / (mid_points[high] - mid_points[low]))
edge_constant = cold_edge_theta(grid, thick_root, mfp) / slope
flux_constant = tr / slope
interior = (thick_uniform + thick_uniform[::-1])[middle]
limit = np.sqrt(3) / 2
assert abs(edge_constant - 1 / np.sqrt(3)) < 2e-3
assert abs(flux_constant - 4 / 3) < 3e-3
assert abs(tu / tr - limit) < 1e-3
assert abs(interior - limit) < 2e-3
print("Thickest film: edge rise / slope:", f"{edge_constant:.4f};",
      f"1/sqrt(3) = {1 / np.sqrt(3):.4f}")
print("  transmission / slope:", f"{flux_constant:.4f}; 4/3 = {4 / 3:.4f}")
print("  uniform / root transmission:", f"{tu / tr:.4f};",
      f"sqrt(3)/2 = {limit:.4f}")
print("  mid-film rise, both walls +1 K, uniform:", f"{interior:.4f} K")

# ---- mesh convergence ----
shift_example = film(gray, thickness, "uniform", 300)[2] - t_uniform
shift_thick = film(gray, 3000.0, "uniform", 300)[2] - tu
assert max(abs(shift_example), abs(shift_thick)) < 1e-3
print("Transmission shift, 300 to 600 cells:",
      f"{abs(shift_example):.1e} (100 nm), {abs(shift_thick):.1e} (3000 nm)")

# ---- sizes of neglected effects ----
# The elastic wall covers long waves only: its shift from 2/3 is not the size
# at 300 K, and the sign depends on orientation (negative at a (111) wall).
spread = [(1 / 3, 0.1 * mfp), (1 / 3, 0.6 * mfp), (1 / 3, 2.3 * mfp)]
_, spread_theta, spread_root = film(spread, thickness, "root")
spread_uniform = film(spread, thickness, "uniform")[2]
assert np.max(np.abs(spread_theta + spread_theta[::-1] - 1)) < 1e-6
print("Three mean free paths (25, 150, 575 nm), same bulk conductivity:")
print("  transmission root, uniform:",
      f"{spread_root:.4f}, {spread_uniform:.4f};",
      f"error {100 * (spread_uniform / spread_root - 1):.2f} %")

isotropic_mu, _ = elastic_wall(166e9, 64e9, 51e9, 2330.0, 60)
assert abs(isotropic_mu - 2 / 3) < 1e-6
coarse_mu, _ = elastic_wall(166e9, 64e9, 80e9, 2330.0, 50)
silicon_mu, sound = elastic_wall(166e9, 64e9, 80e9, 2330.0, 100)
assert abs(coarse_mu - silicon_mu) < 3e-3
print("Long-wave elastic silicon (166, 64, 80 GPa; 2330 kg/m3), (001) wall:")
print("  mean emitted cosine:", f"{silicon_mu:.4f};",
      f"isotropic {isotropic_mu:.4f}; grid shift "
      f"{abs(coarse_mu - silicon_mu):.1e}")

absorb = 0.5
system = np.array([
    [1 - (1 - absorb) * (1 - t_root), -(1 - absorb) * t_root],
    [-(1 - absorb) * t_root, 1 - (1 - absorb) * (1 - t_root)]])
leaving = np.linalg.solve(system, np.array([absorb, 0.0]))
half_black = t_root * (leaving[0] - leaving[1])
assert abs(half_black - 1 / (1 / t_root + 2 * (1 / absorb - 1))) < 1e-10
print("Transmission if walls absorb half, diffuse:", f"{half_black:.4f}")


def debye_heat(t, debye_temperature=640.0):
    value = quad(lambda y: y**4 * np.exp(y) / np.expm1(y)**2,
                 0, debye_temperature / t)[0]
    return t**3 * value


change = debye_heat(temperature + delta_t) / debye_heat(temperature) - 1
wavelength = planck * sound / (boltzmann * temperature) * 1e9
print("Heat capacity change over 1 K (Debye, rough 640 K):",
      f"{100 * change:.3f} %")
print("Thermal wavelength h v_s/(k T):", f"{wavelength:.2f} nm;",
      f"mean sound speed {sound:.0f} m/s")
print("verified")
```

It prints:

```
Crossing fraction of gas (flux / (n v)): 0.2503
Mean cosine of crossing phonons: 0.6663
Share of crossings beyond 60 degrees: 0.2508
Largest gap to cumulative law mu^2: 0.00154
Largest gap to cumulative law mu: 0.2492
Effective heat capacity: 0.90 MJ/(m3 K)
Group speed: 1900 m/s
Mean free path: 250 nm
Film thickness: 100 nm; optical thickness 0.40
Wall temperature difference: 1.0 K at 300 K
Bulk conductivity: 142.5 W/(m K)
Emitted flux C v dT/4: 427.5 MW/m2
Transmission, root law: 0.7459
  heat flux, root law: 318.9 MW/m2
  effective conductivity, root law: 31.89 W/(m K)
Transmission, uniform law: 0.6668
  heat flux, uniform law: 285.1 MW/m2
  effective conductivity, uniform law: 28.51 W/(m K)
Flux error of uniform law: -10.60 %
Film rise at cold wall, root law: 0.3334 K
Tracked transmission, root law: 0.7454 +- 0.0004; theory 0.7459
Tracked transmission, uniform law: 0.6670 +- 0.0005; theory 0.6668
Tracked transmission, uniform with weight 2 mu: 0.7468 +- 0.0007; theory 0.7459
Tracked mean rise, both walls +1 K, root: 1.0009 +- 0.0008; theory 1.0000
Tracked mean rise, both walls +1 K, uniform: 1.2490 +- 0.0010; theory 1.2493
Uniform law, both walls +1 K: rise at 1 nm: 1.825 K
  rise at mid-film: 1.126 K
  rise lost from 1e-4 to 1e-3 mfp: 0.572 K; (ln 10)/4 = 0.576
Thickness nm | transmission root | uniform | error %
      10 | 0.9633 | 0.9261 | -3.86
      30 | 0.9013 | 0.8395 | -6.86
     100 | 0.7459 | 0.6668 | -10.60
     300 | 0.5104 | 0.4449 | -12.83
    1000 | 0.2460 | 0.2130 | -13.39
    3000 | 0.0994 | 0.0861 | -13.40
Thickest film: edge rise / slope: 0.5775; 1/sqrt(3) = 0.5774
  transmission / slope: 1.3336; 4/3 = 1.3333
  uniform / root transmission: 0.8660; sqrt(3)/2 = 0.8660
  mid-film rise, both walls +1 K, uniform: 0.8661 K
Transmission shift, 300 to 600 cells: 4.6e-07 (100 nm), 4.1e-05 (3000 nm)
Three mean free paths (25, 150, 575 nm), same bulk conductivity:
  transmission root, uniform: 0.5940, 0.5264; error -11.38 %
Long-wave elastic silicon (166, 64, 80 GPa; 2330 kg/m3), (001) wall:
  mean emitted cosine: 0.7055; isotropic 0.6667; grid shift 3.1e-05
Transmission if walls absorb half, diffuse: 0.2993
Heat capacity change over 1 K (Debye, rough 640 K): 0.138 %
Thermal wavelength h v_s/(k T): 0.94 nm; mean sound speed 5900 m/s
verified
```
